# Why a Neutral Divacancy's Optical Excitation Escapes the Monopole Image Error: verification in Python

```python
"""
Result under test: a localized charge repeated on a cubic lattice of side L in a
medium of relative permittivity eps has the spurious image energy
  -alpha q^2/(8 pi eps0 eps L) + (q Q - |p|^2)/(6 eps0 eps L^3) + O(L^-5),
with q = net charge, p = dipole, Q = integral of rho r^2, alpha = Madelung constant
of the cubic point-charge problem. A neutral bound-to-bound excitation therefore has
no 1/L error, while ionization has one. Lengths are in nm, charges in e, energies
in eV. Zero average potential and a uniform neutralizing background are used.
"""
import numpy as np
from scipy import constants as sc
from scipy.special import erf, erfc
from scipy.optimize import brentq
from pyscf import gto
from pyscf.pbc import gto as pbcgto, dft as pbcdft

COULOMB = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9      # e^2/(4 pi eps0), eV nm
BOHR = sc.physical_constants["Bohr radius"][0] * 1e9
HARTREE = sc.physical_constants["Hartree energy in eV"][0]


def lattice_points(n):
    axis = np.arange(-n, n + 1)
    pts = np.array(np.meshgrid(axis, axis, axis)).reshape(3, -1).T
    return pts[np.any(pts != 0, axis=1)]


def ewald_alpha(eta):
    """Minus the potential at a unit point charge due to images and background."""
    r = np.linalg.norm(lattice_points(6), axis=1)
    g2 = (2 * np.pi * r) ** 2
    real = np.sum(erfc(eta * r) / r)
    recip = np.sum(4 * np.pi / g2 * np.exp(-g2 / (4 * eta**2)))
    return -(real + recip - np.pi / eta**2 - 2 * eta / np.sqrt(np.pi))


ALPHA = ewald_alpha(2.0)
assert abs(ALPHA - ewald_alpha(3.0)) < 1e-9


def periodic_energy(clouds, L, eps):
    """Energy per cell of Gaussian clouds (charge, position, width)."""
    n = int(np.ceil(60.0 * L / (2 * np.pi)))
    g = 2 * np.pi / L * np.arange(-n, n + 1)
    rho = np.zeros((2 * n + 1,) * 3, dtype=complex)
    for q, pos, width in clouds:
        f = [np.exp(-0.5 * (g * width) ** 2 - 1j * g * x) for x in pos]
        rho += q * f[0][:, None, None] * f[1][None, :, None] * f[2][None, None, :]
    g2 = g[:, None, None]**2 + g[None, :, None]**2 + g[None, None, :]**2
    g2[n, n, n] = np.inf
    return COULOMB * 2 * np.pi / (eps * L**3) * np.sum(np.abs(rho)**2 / g2)


def isolated_energy(clouds, eps):
    total = 0.0
    for q1, r1, w1 in clouds:
        for q2, r2, w2 in clouds:
            s = np.sqrt(2 * (w1**2 + w2**2))
            d = np.linalg.norm(r1 - r2)
            total += q1 * q2 * (erf(d / s) / d if d > 1e-12
                                else 2 / (np.sqrt(np.pi) * s))
    return 0.5 * COULOMB * total / eps


def image_energy(clouds, L, eps):
    return periodic_energy(clouds, L, eps) - isolated_energy(clouds, eps)


def moment_formula(q, p2, Q, L, eps):
    return (-COULOMB * ALPHA * q**2 / (2 * eps * L)
            + COULOMB * 2 * np.pi / (3 * eps * L**3) * (q * Q - p2))


def cloud_formula(clouds, L, eps):
    q = sum(c[0] for c in clouds)
    p = sum(c[0] * c[1] for c in clouds)
    Q = sum(c[0] * (c[1] @ c[1] + 3 * c[2]**2) for c in clouds)
    return moment_formula(q, p @ p, Q, L, eps)


# Defect model: positive core, initial orbital and final orbital on a [111] axis
A_LAT, EPS_FAST, EPS_STATIC = 0.436, 6.5, 10.0
axis111 = np.ones(3) / np.sqrt(3)
W_CORE, W_INI, W_FIN, D_INI, D_FIN = 0.10, 0.11, 0.13, 0.02, 0.08
core = (1.0, np.zeros(3), W_CORE)
initial = (-1.0, D_INI * axis111, W_INI)
final = (-1.0, D_FIN * axis111, W_FIN)
states = {
    "ground": [core, initial], "excited": [core, final], "plus": [core],
    "minus": [core, initial, final],
    "charged ground": [core, core, initial],
    "charged excited": [core, core, final],
}
multiples = (3, 4, 5, 6)
errors = {}
worst = 0.0
for m in multiples:
    L = m * A_LAT
    errors[m] = {s: image_energy(c, L, EPS_FAST) for s, c in states.items()}
    for s, c in states.items():
        worst = max(worst, abs(errors[m][s] - cloud_formula(c, L, EPS_FAST)))
assert worst < 5e-5      # remaining terms fall as L^-5
ionization = {m: errors[m]["plus"] - errors[m]["ground"] for m in multiples}
excitation = {m: errors[m]["excited"] - errors[m]["ground"] for m in multiples}
charged_exc = {m: errors[m]["charged excited"] - errors[m]["charged ground"]
               for m in multiples}


def exponent(series):
    return np.log(abs(series[6] / series[3])) / np.log(2.0)


assert abs(exponent(ionization) + 1) < 0.1
assert abs(exponent(excitation) + 3) < 0.1
assert abs(exponent(charged_exc) + 3) < 0.1

# Quasiparticle gap and electron-hole attraction in the 216-atom cell
L3 = 3 * A_LAT
monopole = COULOMB * ALPHA / (2 * EPS_FAST * L3)
gap_error = errors[3]["plus"] + errors[3]["minus"] - 2 * errors[3]["ground"]
attraction_error = -(image_energy([initial, final], L3, EPS_FAST)
                     - image_energy([initial], L3, EPS_FAST)
                     - image_energy([final], L3, EPS_FAST))
assert abs(gap_error + attraction_error - excitation[3]) < 1e-8
assert abs(gap_error / (-2 * monopole) - 1) < 0.1
assert abs(attraction_error / (2 * monopole) - 1) < 0.1

# An electron cloud that grows until it fills the neutral cell
spread = {w: image_energy([core, (-1.0, np.zeros(3), w)], L3, EPS_FAST)
          for w in (0.2, 0.3, 0.4)}
assert abs(spread[0.2]) < 1e-3
filled_error = (periodic_energy([core, (-1.0, np.zeros(3), L3)], L3, EPS_FAST)
                - isolated_energy([core], EPS_FAST))
assert abs(filled_error - errors[3]["plus"]) < 1e-6

# Overlap of image orbitals: zero-range wells on the same lattice, zone centre
MASS_RATIO, DEPTH = 0.4, 1.0
H2M = sc.hbar**2 / (2 * MASS_RATIO * sc.m_e) / sc.e * 1e18     # eV nm^2
kappa0 = np.sqrt(DEPTH / H2M)
distances = np.linalg.norm(lattice_points(6), axis=1)


def overlap_shift(L):
    R = distances * L
    kappa = brentq(lambda k: k - kappa0 - np.sum(np.exp(-k * R) / R),
                   kappa0, 4 * kappa0, xtol=1e-14)
    return -H2M * (kappa**2 - kappa0**2)


L_far = 10 * A_LAT
nearest = -12 * DEPTH * np.exp(-kappa0 * L_far) / (kappa0 * L_far)
assert abs(overlap_shift(L_far) / nearest - 1) < 0.03

# Quantum test: spin-averaged, spherically averaged Si atom in periodic boxes
exponents = (1.2, 0.4, 0.14)
basis = {"Si": [[l, [x, 1.0]] for l in (0, 1) for x in exponents]}
configurations = {"s2p2": (2.0, 2.0), "s1p3": (1.0, 3.0), "s2p1": (2.0, 1.0)}
density = {}


def atom_in_box(L_bohr, mesh):
    cell = pbcgto.M(atom="Si 0 0 0", a=np.eye(3) * L_bohr, unit="B",
                    basis=basis, pseudo="gth-pade", mesh=[mesh] * 3,
                    precision=1e-7, verbose=0)
    mf = pbcdft.RKS(cell)
    mf.xc = "lda,vwn"
    mf.conv_tol = 1e-7
    hcore = mf.get_hcore()
    mf.get_hcore = lambda *args, **kwargs: hcore
    energies = {}
    for name, (ns, n_p) in configurations.items():
        occ = np.zeros(cell.nao_nr())
        occ[0], occ[1:4] = ns, n_p / 3
        mf.get_occ = lambda mo_energy=None, mo_coeff=None, occ=occ: occ.copy()
        guess = density.get(name)
        if guess is None:
            diagonal = np.zeros(cell.nao_nr())
            diagonal[2], diagonal[9:12] = ns, n_p / 3
            guess = np.diag(diagonal)
        energies[name] = mf.kernel(dm0=guess) * HARTREE
        assert mf.converged
        density[name] = np.array(mf.make_rdm1())
    return energies


boxes = {14.0: 35, 18.0: 45}                 # same grid spacing in both boxes
atom = {L: atom_in_box(L, mesh) for L, mesh in boxes.items()}
r2_matrix = gto.M(atom="Si 0 0 0", basis=basis, verbose=0).intor("int1e_r2")
r2_ion = np.sum(density["s2p1"] * r2_matrix) * BOHR**2
atom_ion = {L: e["s2p1"] - e["s2p2"] for L, e in atom.items()}
atom_exc = {L: e["s1p3"] - e["s2p2"] for L, e in atom.items()}
atom_cor = {L: moment_formula(1.0, 0.0, -r2_ion, L * BOHR, 1.0) for L in boxes}
ion_change = atom_ion[18.0] - atom_ion[14.0]
exc_change = atom_exc[18.0] - atom_exc[14.0]
predicted_change = atom_cor[18.0] - atom_cor[14.0]
assert abs(ion_change - predicted_change) < 0.02   # small tail overlap remains
assert abs(exc_change) < 0.02

print(f"Cubic Madelung constant alpha = {ALPHA:.6f}")
print(f"e^2/(4 pi eps0) = {COULOMB:.6f} eV nm")
print(f"Host: a = {A_LAT} nm, eps clamped = {EPS_FAST}, static = {EPS_STATIC}")
print(f"Widths core, initial, final = {W_CORE}, {W_INI}, {W_FIN} nm")
print(f"Orbital offsets initial, final = {D_INI}, {D_FIN} nm")
for m in multiples:
    print(f"{8*m**3} atoms, L = {m*A_LAT:.3f} nm: image errors")
    print(f"  ionization = {1e3*ionization[m]:.2f} meV")
    print(f"  neutral excitation = {1e3*excitation[m]:.3f} meV")
    print(f"  excitation at q=+e = {1e3*charged_exc[m]:.3f} meV")
print(f"Power of L: ionization {exponent(ionization):.3f}, "
      f"neutral excitation {exponent(excitation):.3f}")
print(f"Largest formula deviation = {1e3*worst:.4f} meV")
print("216-atom cell:")
print(f"  monopole magnitude, clamped eps = {1e3*monopole:.2f} meV")
print(f"  monopole magnitude, static eps = "
      f"{1e3*monopole*EPS_FAST/EPS_STATIC:.2f} meV")
print(f"  quasiparticle gap error = {1e3*gap_error:.2f} meV")
print(f"  electron-hole attraction error = {1e3*attraction_error:.2f} meV")
for w, value in spread.items():
    print(f"  neutral pair, electron width {w} nm: error {1e3*value:.3f} meV")
print(f"  electron filling cell: error = {1e3*filled_error:.2f} meV")
print(f"  bare ion in charged cell: error = {1e3*errors[3]['plus']:.2f} meV")
EPS_OTHER = 6.7
print(f"  monopole change for eps {EPS_FAST} -> {EPS_OTHER} = "
      f"{1e3*monopole*(EPS_FAST/EPS_OTHER-1):.2f} meV")
print(f"Overlap model: depth {DEPTH} eV, mass {MASS_RATIO} m_e, "
      f"decay {kappa0:.3f} 1/nm")
for m in multiples:
    print(f"  {8*m**3} atoms: level shift = {1e3*overlap_shift(m*A_LAT):.2f} meV")
print("Si atom, spin-averaged LDA, small basis:")
for L in boxes:
    print(f"  box {L*BOHR:.4f} nm: ionization {atom_ion[L]:.4f} eV, "
          f"excitation {atom_exc[L]:.4f} eV")
    print(f"    ionization after image correction = "
          f"{atom_ion[L]-atom_cor[L]:.4f} eV")
print(f"  ion sum of <r^2> = {r2_ion:.5f} nm^2")
print(f"  ionization change between boxes = {ion_change:.4f} eV")
print(f"  change predicted by formula = {predicted_change:.4f} eV")
print(f"  excitation change between boxes = {1e3*exc_change:.3f} meV")
print("success")
```

It prints:

```
Cubic Madelung constant alpha = 2.837297
e^2/(4 pi eps0) = 1.439965 eV nm
Host: a = 0.436 nm, eps clamped = 6.5, static = 10.0
Widths core, initial, final = 0.1, 0.11, 0.13 nm
Orbital offsets initial, final = 0.02, 0.08 nm
216 atoms, L = 1.308 nm: image errors
  ionization = -233.97 meV
  neutral excitation = -1.239 meV
  excitation at q=+e = -5.464 meV
512 atoms, L = 1.744 nm: image errors
  ionization = -177.55 meV
  neutral excitation = -0.524 meV
  excitation at q=+e = -2.307 meV
1000 atoms, L = 2.180 nm: image errors
  ionization = -142.80 meV
  neutral excitation = -0.268 meV
  excitation at q=+e = -1.182 meV
1728 atoms, L = 2.616 nm: image errors
  ionization = -119.35 meV
  neutral excitation = -0.155 meV
  excitation at q=+e = -0.684 meV
Power of L: ionization -0.971, neutral excitation -2.996
Largest formula deviation = 0.0098 meV
216-atom cell:
  monopole magnitude, clamped eps = 240.27 meV
  monopole magnitude, static eps = 156.18 meV
  quasiparticle gap error = -463.00 meV
  electron-hole attraction error = 461.76 meV
  neutral pair, electron width 0.2 nm: error -0.002 meV
  neutral pair, electron width 0.3 nm: error -1.015 meV
  neutral pair, electron width 0.4 nm: error -9.802 meV
  electron filling cell: error = -234.05 meV
  bare ion in charged cell: error = -234.05 meV
  monopole change for eps 6.5 -> 6.7 = -7.17 meV
Overlap model: depth 1.0 eV, mass 0.4 m_e, decay 3.240 1/nm
  216 atoms: level shift = -48.06 meV
  512 atoms: level shift = -8.40 meV
  1000 atoms: level shift = -1.56 meV
  1728 atoms: level shift = -0.31 meV
Si atom, spin-averaged LDA, small basis:
  box 0.7408 nm: ionization 4.1990 eV, excitation 6.8596 eV
    ionization after image correction = 7.2974 eV
  box 0.9525 nm: ionization 4.9940 eV, excitation 6.8584 eV
    ionization after image correction = 7.2991 eV
  ion sum of <r^2> = 0.04597 nm^2
  ionization change between boxes = 0.7950 eV
  change predicted by formula = 0.7933 eV
  excitation change between boxes = -1.239 meV
success
```
